# When a Two-Level Bragg-Williams Crystal Layer Becomes Bistable: a numerical check

```python
# Result under test: a single crystal layer with solid coverage c and free energy
#   f(c)/kT = A c(1-c) + c ln c + (1-c) ln(1-c)
# has one minimum (c = 1/2) for A <= 2 and two equal minima for A > 2.
# A = (z/Z) L/kT; z, Z = lateral and total neighbours, L = transfer energy per atom.
# m = 2c-1; drive = chemical potential difference / kT favouring the solid.
# The example is the bcc (110) face of zirconium, with rough typical inputs.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gammaln


def free_energy(c, A):
    return A * c * (1 - c) + c * np.log(c) + (1 - c) * np.log1p(-c)


def low_minimum(A):
    """Coverage of the minimum with c <= 1/2."""
    if A <= 2:
        return 0.5
    start = 2 * np.arctanh(np.sqrt(1 - 2 / A))
    u = brentq(lambda v: v - A * np.tanh(v / 2), start, A)
    return 1 / (1 + np.exp(u))


def barrier(A):
    return free_energy(0.5, A) - free_energy(low_minimum(A), A)


def limiting_drive(A):
    ms = np.sqrt(1 - 2 / A)
    return A * ms - 2 * np.arctanh(ms)


# --- Bond counting in an explicit bcc slab with a (110) surface ---
basis = np.array([[1, -1, 1], [1, -1, -1], [1, 1, 1]]).T
cartesian = np.array(list(itertools.product([-1, 1], repeat=3)))
neighbours = np.rint(np.linalg.solve(basis, cartesian.T).T).astype(int)
Z = len(neighbours)
lateral = [v for v in neighbours if v[2] == 0]
z = len(lateral)


def count_bonds(sites):
    return sum(int(np.sum(sites * np.roll(sites, tuple(v), (0, 1, 2))))
               for v in neighbours) // 2


rng = np.random.default_rng(4)
side, c_test = 300, 0.3
slab = np.zeros((side, side, 4), dtype=int)
slab[:, :, :2] = 1
bonds_before = count_bonds(slab)
top = (rng.random((side, side)) < c_test).astype(int)
slab[:, :, 2] = top
new_bonds = count_bonds(slab) - bonds_before
unlike = sum(int(np.sum(top != np.roll(top, (v[0], v[1]), (0, 1))))
             for v in lateral) // 2
excess = top.sum() * Z / 2 - new_bonds       # in units of the bond energy
assert excess == unlike / 2
# Bond energy is 2L/Z; compare excess energy per site, in units of L.
cover = top.mean()
assert abs(excess / side**2 * 2 / Z / (z / Z * cover * (1 - cover)) - 1) < 0.02

# --- Exact finite-size sum of the random-mixing model ---
N = 2000
filled = np.arange(N + 1)
log_count = gammaln(N + 1) - gammaln(filled + 1) - gammaln(N - filled + 1)


def log_weight(A):
    return log_count - A * filled * (N - filled) / N


def peaks(A):
    w = log_weight(A)
    return np.where((w[1:-1] > w[:-2]) & (w[1:-1] > w[2:]))[0] + 1


inner = slice(1, N)
difference = -log_weight(3.0)[inner] / N - free_energy(filled[inner] / N, 3.0)
assert np.max(np.abs(difference)) < 5e-3     # Stirling remainder, order ln(N)/N
assert len(peaks(1.9)) == 1 and len(peaks(2.1)) == 2
low, high = 1.5, 2.5
for _ in range(30):
    middle = (low + high) / 2
    if len(peaks(middle)) > 1:
        high = middle
    else:
        low = middle
split_A = (low + high) / 2
assert abs(split_A - 2) < 5 / N              # finite-size shift of order 1/N
for A in (2.5, 3.0, 4.0):
    found = peaks(A)
    assert len(found) == 2
    assert abs(found[0] / N - low_minimum(A)) < 3 / N
    assert abs(found[1] / N - (1 - low_minimum(A))) < 3 / N

# --- Onset laws just above A = 2 (next order is about two per cent) ---
A_near = 2.02
m_near = 1 - 2 * low_minimum(A_near)
assert abs(m_near**2 / (1.5 * (A_near - 2)) - 1) < 0.03
assert abs(barrier(A_near) / (3 * (A_near - 2)**2 / 16) - 1) < 0.03

# --- Zirconium example: rough inputs ---
k_eV = const.k / const.e
L_melt, T_melt = 0.2, 2100.0                 # eV, K
L_vap, T_vap = 6.0, 1500.0                   # eV, K
A_melt = z / Z * L_melt / (k_eV * T_melt)
A_vap = z / Z * L_vap / (k_eV * T_vap)
c_vap = low_minimum(A_vap)
assert A_melt < 2 < A_vap
assert abs(c_vap / np.exp(-A_vap) - 1) < 1e-6

# --- Loss of bistability under drive, two levels in random mixing:
# look for a minimum below c = 1/2 ---
grid = np.linspace(1e-4, 0.5, 20001)


def has_low_minimum(A, drive):
    g = free_energy(grid, A) - drive * grid
    return bool(np.any((g[1:-1] < g[:-2]) & (g[1:-1] < g[2:])))


for A in (3.0, A_vap):
    assert has_low_minimum(A, 0.98 * limiting_drive(A))
    assert not has_low_minimum(A, 1.02 * limiting_drive(A))


# --- Correlations: two-level square lattice on periodic strips ---
def scaled_gap(width, K):
    """Width / correlation length; K = cost of an unlike pair / kT."""
    states = np.arange(2**width)
    bits = (states[:, None] >> np.arange(width)) & 1
    in_row = np.sum(bits != np.roll(bits, 1, axis=1), axis=1)
    ones = bits.sum(axis=1)
    between = ones[:, None] + ones[None, :] - 2 * bits @ bits.T
    T = np.exp(-K * (between + (in_row[:, None] + in_row[None, :]) / 2))
    size = len(states)
    ev = eigh(T, eigvals_only=True, subset_by_index=[size - 2, size - 1])
    return width * np.log(ev[1] / ev[0])


K_cross = brentq(lambda K: scaled_gap(8, K) - scaled_gap(10, K),
                 0.75, 1.0, xtol=1e-6)
A_strip = z * K_cross
A_dual = z * np.log(1 + np.sqrt(2))
assert abs(A_strip / A_dual - 1) < 0.005     # residual finite strip width
assert A_melt < A_dual < A_vap


# --- Many levels in random mixing, for the melt interface ---
def half_profile(step, A, levels=60):
    c, p = [0.5], step
    for _ in range(levels):
        c.append(c[-1] - p)
        p *= np.exp(-A * (1 - 2 * c[-1]))
    return np.array(c)


low, high = 1e-6, 0.4
for _ in range(80):
    middle = (low + high) / 2
    if half_profile(middle, A_melt).min() < 0:
        high = middle
    else:
        low = middle
upper = half_profile(low, A_melt)
profile = np.concatenate([1 - upper[:0:-1], upper])


def many_level_energy(c):
    p = -np.diff(c)
    p = p[p > 0]
    return A_melt * np.sum(c * (1 - c)) + np.sum(p * np.log(p))


centre = len(upper) - 1
for n in range(-8, 9):
    plus, minus = profile.copy(), profile.copy()
    plus[centre + n] += 1e-6
    minus[centre + n] -= 1e-6
    slope = (many_level_energy(plus) - many_level_energy(minus)) / 2e-6
    assert abs(slope) < 1e-5
share = -np.diff(profile)
share /= share.sum()
height = np.arange(len(share))
mean_height = np.sum(share * height)
rms = np.sqrt(np.sum(share * (height - mean_height)**2))
rms_logistic = np.pi / (np.sqrt(3) * A_melt)
assert abs(rms / rms_logistic - 1) < 0.05    # discrete levels against continuum

# --- Second neighbours with the same bond strength ---
second = [s * 2 * np.eye(3, dtype=int)[i] for i in range(3) for s in (-1, 1)]
second_lateral = sum(1 for v in second if v[0] + v[1] == 0)
share_second = (z + second_lateral) / (Z + len(second))
A_second = share_second * L_vap / (k_eV * T_vap)

# --- Supersaturation during growth from vapour ---
mass = 91 * const.atomic_mass                # kg
frequency = 4e12                             # Hz
lattice_nm = 0.36                            # nm
rate = 0.1                                   # layers per second
kT = const.k * T_vap
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT)
x = const.h * frequency / kT
boltz = np.exp(-L_vap / (k_eV * T_vap))
p_eq = kT / wavelength**3 * x**3 * boltz
q_site = np.sum(np.exp(-(np.arange(2000) + 0.5) * x))
p_levels = kT / wavelength**3 / q_site**3 * boltz
assert abs(p_eq / p_levels - 1) < 0.01       # classical limit of the oscillator

speed = np.sqrt(kT / mass)
mean_flow = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi),
                 0, np.inf)[0] * speed
flux_per_pressure = 1 / np.sqrt(2 * np.pi * mass * kT)
assert abs(mean_flow / kT / flux_per_pressure - 1) < 1e-6
site_area = (lattice_nm * 1e-9)**2 / np.sqrt(2)
p_growth = rate / site_area / flux_per_pressure
supersaturation = p_growth / p_eq
drive = np.log(supersaturation)
A_needed = brentq(lambda A: limiting_drive(A) - drive, 2.0001, 80)
assert has_low_minimum(1.03 * A_needed, drive)
assert not has_low_minimum(0.97 * A_needed, drive)

# --- Output ---
print(f"Splitting A, exact sum with {N} sites: {split_A:.4f}")
for A in (2.1, 2.5, 3.0, 4.0):
    print(f"A = {A:.1f}: low coverage {low_minimum(A):.4f}, "
          f"barrier {barrier(A):.5f} kT/site")
print(f"Random-mixing limiting drive at A = 3: {limiting_drive(3.0):.4f} kT")
print(f"Onset test A: {A_near:.2f}")
print(f"  m^2 solved {m_near**2:.5f}, law {1.5 * (A_near - 2):.5f}")
print(f"  barrier solved {barrier(A_near):.3e} kT/site, "
      f"law {3 * (A_near - 2)**2 / 16:.3e}")
print(f"Zr bcc(110) neighbours: lateral {z}, total {Z}")
print(f"Melt: L = {L_melt:.1f} eV, T = {T_melt:.0f} K")
print(f"Melt: kT = {k_eV * T_melt:.4f} eV")
print(f"Melt: A = {A_melt:.3f}, coverage {low_minimum(A_melt):.2f}")
print(f"Vapour: L = {L_vap:.1f} eV, T = {T_vap:.0f} K")
print(f"Vapour: kT = {k_eV * T_vap:.4f} eV")
print(f"Vapour: A = {A_vap:.2f}, low coverage {c_vap:.2e}")
print(f"Vapour: barrier {barrier(A_vap):.3f} kT/site")
print(f"Vapour: barrier {barrier(A_vap) * k_eV * T_vap:.3f} eV/site")
print(f"Threshold A with correlations, strips: {A_strip:.4f}")
print(f"Threshold A with correlations, self-dual: {A_dual:.4f}")
print(f"Random-mixing rms height spread at melt A, many levels: {rms:.3f} layers")
print(f"Random-mixing rms height spread at melt A, logistic: {rms_logistic:.3f} layers")
print(f"Lateral share with second neighbours: {share_second:.3f}")
print(f"Vapour A with second neighbours: {A_second:.2f}")
print(f"Atomic mass: {mass / const.atomic_mass:.0f} u")
print(f"Einstein frequency: {frequency / 1e12:.1f} THz")
print(f"h nu / kT: {x:.4f}")
print(f"Lattice constant: {lattice_nm:.2f} nm")
print(f"Area per site: {site_area * 1e18:.4f} nm^2")
print(f"Growth rate: {rate:.1f} layers/s")
print(f"Equilibrium vapour pressure: {p_eq:.2e} Pa")
print(f"Pressure equivalent of growth flux: {p_growth:.2e} Pa")
print(f"Supersaturation ratio: {supersaturation:.2e}")
print(f"Vapour drive during growth: {drive:.2f} kT")
print(f"Random-mixing limiting drive at vapour A: {limiting_drive(A_vap):.2f} kT")
print(f"Random-mixing A needed for bistability at this vapour drive: {A_needed:.2f}")
print(f"Needed A / pair-bond A: {A_needed / A_vap:.3f}")
print("every check passed")
```

It prints:

```
Splitting A, exact sum with 2000 sites: 1.9990
A = 2.1: low coverage 0.3146, barrier 0.00177 kT/site
A = 2.5: low coverage 0.1448, barrier 0.03585 kT/site
A = 3.0: low coverage 0.0707, barrier 0.11519 kT/site
A = 4.0: low coverage 0.0212, barrier 0.32652 kT/site
Random-mixing limiting drive at A = 3: 0.4151 kT
Onset test A: 2.02
  m^2 solved 0.02947, law 0.03000
  barrier solved 7.411e-05 kT/site, law 7.500e-05
Zr bcc(110) neighbours: lateral 4, total 8
Melt: L = 0.2 eV, T = 2100 K
Melt: kT = 0.1810 eV
Melt: A = 0.553, coverage 0.50
Vapour: L = 6.0 eV, T = 1500 K
Vapour: kT = 0.1293 eV
Vapour: A = 23.21, low coverage 8.33e-11
Vapour: barrier 5.109 kT/site
Vapour: barrier 0.660 eV/site
Threshold A with correlations, strips: 3.5216
Threshold A with correlations, self-dual: 3.5255
Random-mixing rms height spread at melt A, many levels: 3.269 layers
Random-mixing rms height spread at melt A, logistic: 3.282 layers
Lateral share with second neighbours: 0.429
Vapour A with second neighbours: 19.89
Atomic mass: 91 u
Einstein frequency: 4.0 THz
h nu / kT: 0.1280
Lattice constant: 0.36 nm
Area per site: 0.0916 nm^2
Growth rate: 0.1 layers/s
Equilibrium vapour pressure: 2.85e-09 Pa
Pressure equivalent of growth flux: 1.53e-04 Pa
Supersaturation ratio: 5.36e+04
Vapour drive during growth: 10.89 kT
Random-mixing limiting drive at vapour A: 18.39 kT
Random-mixing A needed for bistability at this vapour drive: 15.28
Needed A / pair-bond A: 0.658
every check passed
```
